**Lossy-cavity linewidths from a discrete-mode Casida matrix**

The program samples a lossy planar cavity by modes at ω_k with couplings λ_k² = 8ω_k Im G(ω_k)Δ/c², where G is the Green function at the molecule and Δ the mode spacing. It diagonalizes the electron-photon Casida matrix of Li₂ (LDA/6-31G*, photon RPA) and reads resonances Ω − iΓ/2 from a rational fit above the real axis. It asserts agreement of the static polarizability with finite-field calculations, of G with a finite-difference Maxwell solution, and of the squared matrix with the first-order response problem. It also asserts the spacing-error laws, the 1/W error of a window with upper edge W, the gain from a closing mode, and the time-domain echo. At a spacing of about a quarter of the cavity linewidth κ, the three fitted widths agree with complex-root references to better than 10⁻⁴ in relative terms. The widths are 0.288 mHa for the weakly coupled molecule and 1.251 and 1.273 mHa for the two polaritons. Without the dipole self-energy, the pole error grows as the window is enlarged.

## Numerical verification

```python
"""Lossy-cavity Casida calculation with discrete photon modes.

Result under test: modes at midpoint frequencies w_k with spacing dw and
    lambda_k^2 = 8 w_k Im G(w_k) dw / c^2
reproduce, through the real symmetric electron-photon Casida matrix, the
complex resonances z = Omega - i Gamma/2 of a molecule in a lossy cavity.
G: scalar Green function at the molecule; K = 4 pi z^2 G/c^2: reaction field
per dipole; alpha: polarizability; kappa: cavity full width at half maximum.
Hartree atomic units. Photons are treated in the photon RPA.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, solve_banded
from pyscf import gto, dft
from pyscf.tdscf.rhf import get_ab

c_light = 1.0 / constants.fine_structure
hartree_ev = constants.physical_constants['Hartree energy in eV'][0]

# ---------- molecule: Casida matrix and dipole vector ----------
bond = 5.05
mol = gto.M(atom=[['Li', (0, 0, -bond / 2)], ['Li', (0, 0, bond / 2)]],
            unit='Bohr', basis='6-31g*', verbose=0)
z_ao = mol.intor('int1e_r')[2]


def run_scf(field=0.0):
    mf = dft.RKS(mol)
    mf.xc = 'lda,vwn'
    mf.conv_tol = 1e-12
    h_core = mf.get_hcore() + field * z_ao
    mf.get_hcore = lambda *args: h_core
    mf.kernel()
    assert mf.converged
    return mf


ground = run_scf()
n_occ = mol.nelectron // 2
A4, B4 = get_ab(ground)
n_el = A4.shape[0] * A4.shape[1]
A_mat, B_mat = A4.reshape(n_el, n_el), B4.reshape(n_el, n_el)
gaps = (ground.mo_energy[None, n_occ:] - ground.mo_energy[:n_occ, None]).ravel()
assert np.allclose(A_mat - B_mat, np.diag(gaps), atol=1e-7)
root = np.sqrt(gaps)
casida = root[:, None] * (A_mat + B_mat) * root[None, :]
casida = 0.5 * (casida + casida.T)
d_ia = (ground.mo_coeff[:, :n_occ].T @ z_ao @ ground.mo_coeff[:, n_occ:]).ravel()
v_dip = 2 * root * d_ia
bare_sq, bare_vec = eigh(casida)
assert bare_sq[0] > 0
bare_strength = (v_dip @ bare_vec) ** 2
bright = int(np.argmax(bare_strength > 0.1))
w_mol, s_mol = np.sqrt(bare_sq[bright]), bare_strength[bright]


def alpha_bare(z):
    return np.sum(bare_strength / (bare_sq - z * z))


# static polarizability against self-consistent finite fields
field = 5e-4
z_mean = [np.sum(run_scf(f).make_rdm1() * z_ao) for f in (-field, field)]
alpha_field = (z_mean[0] - z_mean[1]) / (2 * field)
alpha_casida = alpha_bare(0.0)
assert abs(alpha_field / alpha_casida - 1) < 2e-3

# ---------- cavity: Green function and spectral density ----------
refl = 0.9
length = np.pi * c_light / w_mol
x_mol = length / 2
kappa = c_light * np.log(1 / refl) / length
area_weak, area_strong = 1.0e4, 2.0e2


def green(z, area):
    k = z / c_light
    loop = refl * np.exp(2j * k * length)
    wave = np.exp(1j * k * x_mol) - loop * np.exp(-1j * k * x_mol)
    return np.sin(k * x_mol) * wave / (k * area * (1 - loop))


def reaction(z, area):
    return 4 * np.pi * z * z * green(z, area) / c_light**2


def density(z, area):
    # analytic continuation of 8 w Im G / c^2
    return 8 * z * (green(z, area) - green(-z, area)) / (2j * c_light**2)


# Green function against a finite-difference Maxwell solution
n_grid = 4000
h = length / n_grid
w_test = 1.01 * w_mol
k_test = w_test / c_light
sheet = 2 * refl / (1 - refl)
band = np.zeros((3, n_grid), complex)
band[0, 1:] = band[2, :-1] = -1 / h
band[1] = 2 / h - h * k_test**2
band[1, -1] = 1 / h - 1j * k_test * (1 + sheet) - h * k_test**2 / 2
source = np.zeros(n_grid, complex)
source[n_grid // 2 - 1] = 1 / area_weak
g_fd = solve_banded((1, 1), band, source)[n_grid // 2 - 1]
assert abs(g_fd / green(w_test, area_weak) - 1) < 1e-4


def sample_modes(area, per_w, window, close=True):
    """per_w modes per cavity frequency; window in cavity frequencies."""
    dw = w_mol / per_w
    freq = (np.arange(per_w * window) + 0.5) * dw
    lam2 = 8 * freq * green(freq, area).imag * dw / c_light**2
    assert lam2.min() > 0
    if close:
        dq = w_mol / 2000
        wq = (np.arange(2000 * window) + 0.5) * dq
        inside = np.sum(density(wq, area).real / wq**2) * dq
        tail = 4 * np.pi * x_mol / area / c_light**2 - inside
        assert tail > 0
        w_close = np.sqrt(3) * window * w_mol
        freq = np.append(freq, w_close)
        lam2 = np.append(lam2, tail * w_close**2)
    return freq, np.sqrt(lam2)


def reaction_sum(z, freq, lam):
    return z * z * np.sum(lam**2 / (freq**2 - z * z))


# sum over one period against the normalized mode of a closed cavity
lam2_closed = 4 * np.pi * (2 / (length * area_weak)) * np.sin(np.pi * x_mol / length)**2
lam2_period = np.sum(sample_modes(area_weak, 400, 2, False)[1]**2)
assert abs(lam2_period / lam2_closed - 1) < 1e-5

# complex reaction field from sampled Im G and a closing mode set by static G
z_kk = 1.02 * w_mol + 1j * kappa
kk_ratio = reaction_sum(z_kk, *sample_modes(area_weak, 500, 40)) / reaction(z_kk, area_weak)
assert abs(kk_ratio - 1) < 1e-4


# ---------- electron-photon Casida matrix ----------
def dressed_matrix(freq, lam, self_energy=True):
    n = n_el + len(freq)
    mat = np.zeros((n, n))
    mat[:n_el, :n_el] = casida
    if self_energy:
        mat[:n_el, :n_el] += np.sum(lam**2) * np.outer(v_dip, v_dip)
    mat[:n_el, n_el:] = -np.outer(v_dip, lam * freq)
    mat[n_el:, :n_el] = mat[:n_el, n_el:].T
    mat[n_el:, n_el:] = np.diag(freq**2)
    return mat


def sticks(freq, lam, self_energy=True):
    sq, vec = eigh(dressed_matrix(freq, lam, self_energy))
    assert sq[0] > 0
    return sq, (v_dip @ vec[:n_el])**2


# squared matrix against the non-symmetric first-order problem
f3 = w_mol * np.array([0.8, 1.0, 1.3])
l3 = np.array([0.01, 0.02, 0.015])
D = np.sqrt(2) * d_ia
n3 = n_el + 3
big_a, big_b = np.zeros((n3, n3)), np.zeros((n3, n3))
self_term = np.sum(l3**2) * np.outer(D, D)
coupling = -np.outer(D, l3 * np.sqrt(f3 / 2))
big_a[:n_el, :n_el], big_b[:n_el, :n_el] = A_mat + self_term, B_mat + self_term
for block in (big_a, big_b):
    block[:n_el, n_el:] = coupling
    block[n_el:, :n_el] = coupling.T
big_a[n_el:, n_el:] = np.diag(f3)
first = np.linalg.eigvals(np.block([[big_a, big_b], [-big_b, -big_a]]))
first = np.sort(first.real[first.real > 0])
mat3 = dressed_matrix(f3, l3)
second = np.sqrt(np.linalg.eigvalsh(mat3))
assert len(first) == len(second) and np.allclose(first, second, atol=1e-6)

# photon elimination against direct inversion
z_el = 1.03 * w_mol + 0.002j
v_full = np.append(v_dip, np.zeros(3))
direct = v_full @ np.linalg.solve(mat3 - z_el**2 * np.eye(n3), v_full)
folded = 1 / (1 / alpha_bare(z_el) - reaction_sum(z_el, f3, l3))
assert abs(direct / folded - 1) < 1e-7


# ---------- resonance search and rational read-out ----------
def reference_pole(area, guess):
    def f(z):
        cav = 1 - refl * np.exp(2j * z * length / c_light)
        return (1 - reaction(z, area) * alpha_bare(z)) * (w_mol**2 - z * z) * cav
    a, b = guess, guess + 1e-6
    fa, fb = f(a), f(b)
    for _ in range(60):
        if abs(b - a) < 1e-14 or fb == fa:
            break
        a, b, fa = b, b - fb * (b - a) / (fb - fa), fb
        fb = f(b)
    assert abs(1 - reaction(b, area) * alpha_bare(b)) < 1e-6
    return b


def read_poles(stick_data, height=None):
    sq, strength = stick_data
    height = kappa if height is None else height
    span = 3 * kappa
    s = np.cos(np.pi * (np.arange(61) + 0.5) / 61)
    z = w_mol + 1j * height + span * s
    al = np.sum(strength / (sq - z[:, None]**2), axis=1)
    al = al / np.max(np.abs(al))
    cols = [s**j for j in range(6)] + [-al, -al * s]
    sol = np.linalg.lstsq(np.array(cols).T, al * s * s, rcond=None)[0]
    return w_mol + 1j * height + span * np.roots([1, sol[7], sol[6]])


def width(z):
    return -2 * z.imag


def golden(area):
    return s_mol * reaction(w_mol, area).imag / w_mol


area_tiny = 1.0e6
pole_tiny = reference_pole(area_tiny, w_mol - 0.5j * golden(area_tiny))
assert abs(width(pole_tiny) / golden(area_tiny) - 1) < 0.01
ref_weak = reference_pole(area_weak, w_mol - 0.5j * golden(area_weak))
lam_weak = np.sqrt(8 * np.pi / (area_weak * length))
lam_strong = np.sqrt(8 * np.pi / (area_strong * length))
split = np.sqrt(s_mol) * lam_strong
ref_low = reference_pole(area_strong, w_mol - split / 2 - 0.25j * kappa)
ref_up = reference_pole(area_strong, w_mol + split / 2 - 0.25j * kappa)
assert ref_up.real - ref_low.real > 0.5 * split

# ---------- convergence with spacing ----------
spacing_rows = []
for per_w in (15, 30, 60, 120):
    weak_sticks = sticks(*sample_modes(area_weak, per_w, 4))
    weak = max(read_poles(weak_sticks), key=lambda p: p.imag)
    pair = sorted(read_poles(sticks(*sample_modes(area_strong, per_w, 4))),
                  key=lambda p: p.real)
    spacing_rows.append((per_w, width(weak), width(pair[0]), width(pair[1])))
refs = np.array([width(ref_weak), width(ref_low), width(ref_up)])
errors = np.abs(np.array([r[1:] for r in spacing_rows]) / refs - 1)
assert np.all(errors[-1] < 1e-3)
assert np.all(errors[-1] < 0.1 * errors[1])
weak_half = max(read_poles(weak_sticks, kappa / 2), key=lambda p: p.imag)
assert abs(width(weak_half) / width(ref_weak) - 1) < 1e-3


# aliasing law below the cavity half width, and its limit above it
def alias_error(z, per_w):
    coarse = reaction_sum(z, *sample_modes(area_weak, per_w, 8, False))
    fine = reaction_sum(z, *sample_modes(area_weak, 2000, 8, False))
    return coarse - fine


dw_fine = w_mol / 120
z_al = w_mol + 0.3 * dw_fine + 0.25j * kappa
q_al = np.exp(2j * np.pi * z_al / dw_fine)
alias_law = -1j * np.pi * z_al * density(z_al, area_weak) * q_al / (1 + q_al)
alias_num = alias_error(z_al, 120)
assert abs(alias_num / alias_law - 1) < 0.02
z_high = w_mol + 1j * kappa
log_num = np.log(abs(alias_error(z_high, 60) / alias_error(z_high, 120)))
log_law = np.pi * kappa * 60 / w_mol
assert abs(log_num / log_law - 1) < 0.05

# ---------- convergence with window, upper polariton ----------
window_rows = []
for window in (2, 4, 8):
    plain = sample_modes(area_strong, 120, window, False)
    closed = sample_modes(area_strong, 120, window, True)
    cases = (sticks(*plain), sticks(*closed), sticks(*plain, self_energy=False))
    window_rows.append((window, [max(read_poles(s), key=lambda p: p.real)
                                 for s in cases]))
win_err = np.array([[abs(p - ref_up) for p in row[1]] for row in window_rows])
assert 1.8 < win_err[1, 0] / win_err[2, 0] < 2.2
assert win_err[1, 1] < 0.1 * win_err[1, 0]
assert win_err[2, 2] > 1.5 * win_err[1, 2]

# ---------- echo in the time domain ----------
t_echo = 2 * np.pi / dw_fine
times = np.linspace(0, 1.5 * t_echo, 3000)


def response(stick_data):
    freq = np.sqrt(stick_data[0])
    return np.sin(np.outer(times, freq)) @ (stick_data[1] / freq)


r_coarse = response(weak_sticks)
r_fine = response(sticks(*sample_modes(area_weak, 240, 4)))
diff = np.abs(r_coarse - r_fine) / np.max(np.abs(r_fine))
early, late = diff[times < t_echo / 2].max(), diff[times > t_echo].max()
assert early < 0.01 and late > 0.1

# ---------- output ----------
print(f"Li2 bond length: {bond:.2f} bohr; electronic pairs: {n_el}")
print(f"bright frequency w: {w_mol:.6f} Ha = {w_mol*hartree_ev:.4f} eV")
print(f"bright strength S: {s_mol:.5f} (dimensionless)")
print(f"static alpha, Casida: {alpha_casida:.3f} bohr^3")
print(f"static alpha, finite field: {alpha_field:.3f} bohr^3")
print(f"cavity length: {length:.2f} bohr; reflection R: {refl:.2f}")
print(f"cavity FWHM kappa: {1e3*kappa:.5f} mHa")
print(f"areas weak, strong: {area_weak:.0f}, {area_strong:.0f} bohr^2")
print(f"closed-cavity lambda weak, strong: {lam_weak:.4e}, {lam_strong:.4e} a.u.")
print(f"period sum / closed-cavity lambda^2: {lam2_period/lam2_closed:.8f}")
print(f"|K from modes with closing mode / exact K - 1|: {abs(kk_ratio-1):.2e}")
print(f"estimated strong splitting sqrt(S)*lambda: {1e3*split:.5f} mHa")
print(f"weak golden-rule width: {1e3*golden(area_weak):.6f} mHa")
print(f"golden-rule test, area {area_tiny:.0f} bohr^2: pole/rule = "
      f"{width(pole_tiny)/golden(area_tiny):.6f}")
for name, p in (('weak', ref_weak), ('lower', ref_low), ('upper', ref_up)):
    print(f"reference {name}: Omega {p.real:.8f} Ha, Gamma {1e3*width(p):.6f} mHa")
print(f"main widths weak, lower, upper: {1e3*hartree_ev*refs[0]:.3f}, "
      f"{1e3*hartree_ev*refs[1]:.3f}, {1e3*hartree_ev*refs[2]:.3f} meV")
print("SPACING: window 4w, closing mode, read height kappa")
print("modes/w, dw/kappa, Gamma weak, lower, upper (mHa)")
for m, gw, gl, gu in spacing_rows:
    print(f"{m:4d} {w_mol/m/kappa:.4f} {1e3*gw:.6f} {1e3*gl:.6f} {1e3*gu:.6f}")
print("relative width errors weak, lower, upper")
for row, err in zip(spacing_rows, errors):
    print(f"{row[0]:4d} {err[0]:.2e} {err[1]:.2e} {err[2]:.2e}")
print(f"weak Gamma at read height kappa/2: {1e3*width(weak_half):.6f} mHa")
print(f"alias error, height kappa/4, sum/law: {abs(alias_num/alias_law):.5f}")
print(f"log error ratio, height kappa: {log_num:.4f}; law {log_law:.4f}")
print("WINDOW: upper polariton, 120 modes/w")
print("W/w, Gamma plain, closed, no self-energy (mHa)")
for win, p in window_rows:
    print(f"{win:2d} {1e3*width(p[0]):.6f} {1e3*width(p[1]):.6f} {1e3*width(p[2]):.6f}")
print("W/w, |pole error| plain, closed, no self-energy (mHa)")
for row, err in zip(window_rows, win_err):
    print(f"{row[0]:2d} {1e3*err[0]:.3e} {1e3*err[1]:.3e} {1e3*err[2]:.3e}")
print(f"echo time at 120 modes/w: {t_echo:.1f} a.u.")
print(f"relative response difference before half echo time: {early:.2e}")
print(f"relative response difference after echo time: {late:.3f}")
print("checks complete")
```

It prints:

```
Li2 bond length: 5.05 bohr; electronic pairs: 75
bright frequency w: 0.075209 Ha = 2.0465 eV
bright strength S: 1.46619 (dimensionless)
static alpha, Casida: 263.517 bohr^3
static alpha, finite field: 263.519 bohr^3
cavity length: 5724.22 bohr; reflection R: 0.90
cavity FWHM kappa: 2.52230 mHa
areas weak, strong: 10000, 200 bohr^2
closed-cavity lambda weak, strong: 6.6262e-04, 4.6854e-03 a.u.
period sum / closed-cavity lambda^2: 1.00000000
|K from modes with closing mode / exact K - 1|: 2.46e-10
estimated strong splitting sqrt(S)*lambda: 5.67338 mHa
weak golden-rule width: 0.255457 mHa
golden-rule test, area 1000000 bohr^2: pole/rule = 1.001014
reference weak: Omega 0.07520863 Ha, Gamma 0.288426 mHa
reference lower: Omega 0.07246876 Ha, Gamma 1.250762 mHa
reference upper: Omega 0.07799829 Ha, Gamma 1.273426 mHa
main widths weak, lower, upper: 7.848, 34.035, 34.652 meV
SPACING: window 4w, closing mode, read height kappa
modes/w, dw/kappa, Gamma weak, lower, upper (mHa)
  15 1.9878 -1.933693 7.314248 -4.073740
  30 0.9939 0.172186 1.435808 1.402927
  60 0.4970 0.276629 1.254143 1.275379
 120 0.2485 0.288403 1.250759 1.273438
relative width errors weak, lower, upper
  15 7.70e+00 4.85e+00 4.20e+00
  30 4.03e-01 1.48e-01 1.02e-01
  60 4.09e-02 2.70e-03 1.53e-03
 120 8.20e-05 2.05e-06 8.99e-06
weak Gamma at read height kappa/2: 0.288386 mHa
alias error, height kappa/4, sum/law: 1.00053
log error ratio, height kappa: 6.3189; law 6.3216
WINDOW: upper polariton, 120 modes/w
W/w, Gamma plain, closed, no self-energy (mHa)
 2 1.261218 1.273655 1.309948
 4 1.267340 1.273438 1.364651
 8 1.270387 1.273429 1.463529
W/w, |pole error| plain, closed, no self-energy (mHa)
 2 2.958e-02 5.666e-04 7.789e-02
 4 1.466e-02 5.830e-06 1.952e-01
 8 7.315e-03 2.102e-05 3.954e-01
echo time at 120 modes/w: 10025.2 a.u.
relative response difference before half echo time: 1.51e-04
relative response difference after echo time: 0.720
checks complete
```
